Conductance and capacitance dispersion of sparse, uniformly distributed border traps, part 1

(Sections cited here and not found follow in the second part.)

## First half: the trap branch

A metal–oxide–semiconductor capacitor has an n-type semiconductor, an oxide of thickness t and a metal gate. Depth x is measured from the semiconductor interface into the oxide. Border traps are defects in the oxide, close enough to the interface to exchange electrons with the semiconductor by tunnelling. Their density N, per volume and per energy, is taken to be the same at all depths and energies.

All small signals vary as exp(jωt′), where t′ is time. Admittances are per unit area, and

Y = G + jωC,  C* = Y/(jω) = C − jG/ω.

The loss G/ω is thus minus the imaginary part of the complex capacitance C*, and has the unit of a capacitance.

The surface electron density n_s is nondegenerate, so Boltzmann statistics apply. A trap at depth x captures with the coefficient

c(x) = σv exp(−2κx),

where σ is a cross section, v the thermal velocity and κ the decay constant of the electron wave function in the oxide. The factor 2 appears because tunnelling follows the squared wave function. The capture time is

τ(x) = 1/(c n_s) = τ₀ exp(2κx),  τ₀ = 1/(n_s σ v).

The coefficient c is taken to be independent of trap energy.

### (a) One trap level

A level has equilibrium occupancy f. A small ac potential φ exists at the trap and φ_s at the semiconductor surface, both measured from the neutral bulk. Find the change δf of the occupancy.

**Solution.** Capture needs an electron and an empty trap; emission needs a filled one:

df/dt′ = c[n_s(1 − f) − n₁f].

The emission parameter n₁ follows from equilibrium, where the bracket vanishes:

n₁ = n_s(1 − f)/f,  hence  n_s + n₁ = n_s/f.

Three quantities respond to the signal. A positive φ_s lowers the surface band edge by qφ_s, while the Fermi level stays that of the bulk, so

δn_s = n_s qφ_s/(kT).

The parameter n₁ grows exponentially with the trap energy measured from the surface band edge. The trap energy moves by −qφ and the band edge by −qφ_s. The difference is −q(φ − φ_s), so

δn₁ = −n₁ q(φ − φ_s)/(kT).

The coefficient c may also be modulated. Its change multiplies the equilibrium bracket, which is zero, so it drops out at first order. Linearising the rest gives

jω δf = c[(1 − f)δn_s − f δn₁ − (n_s + n₁)δf].

With n₁f = n_s(1 − f), the two driving terms add to

(1 − f)n_s qφ_s/(kT) + (1 − f)n_s q(φ − φ_s)/(kT) = (1 − f)n_s qφ/(kT).

The surface potential has cancelled. The trap is driven by its own total potential φ relative to the bulk, however that potential is shared between semiconductor and oxide. Using c n_s = 1/τ,

(jω + 1/(τf)) δf = (1 − f)qφ/(τkT).

Multiplication by τf gives

δf = f(1 − f) (qφ/kT) / (1 + jωτf).

The relaxation time is τf. It is shorter than the capture time because emission also helps to restore equilibrium.

### (b) All energies at one depth

Find the complex capacitance that a layer of thickness dx connects between its plane and the semiconductor bulk.

**Solution.** A positive φ draws electrons into the traps. The electron charge stored per volume, divided by φ, is the capacitance per area and per depth:

dC*/dx = (qN/φ)∫δf dE = q²N ∫ [f(1 − f)/(kT)] dE/(1 + jωτf).

The factor f(1 − f) confines the integrand to a few kT around the Fermi level, so the limits may be taken as ±∞. The Fermi function obeys df/dE = −f(1 − f)/(kT). The bracket times dE is therefore |df|, and f runs from 0 to 1:

dC*/dx = q²N ∫₀¹ df/(1 + jωτf) = q²N F(jωτ),

F(z) = ln(1 + z)/z.

Put u = ωτ. Since ln(1 + ju) = ½ln(1 + u²) + j arctan u, division by ju gives

F(ju) = (arctan u)/u − j ln(1 + u²)/(2u).

For u ≪ 1 the traps follow the signal: F → 1, with a loss u/2. For u ≫ 1 they are too slow and both parts vanish.

At u = 2 the formula gives 0.5536 − 0.4024j. A time integration of the nonlinear rate equation was made at the same u, with a drive amplitude of 0.01 kT/q. In it, 40 % of the potential dropped in the semiconductor, and the capture coefficient was modulated as well. The result agrees with the formula in all five printed decimals, which supports the cancellations in part (a).

### (c) All depths under a common potential

Suppose that all traps feel the same φ, and call their parallel connection the trap branch. Find C and G/ω at frequencies for which ωτ₀ ≪ 1 while the deepest traps have ωτ ≫ 1. How does the loss compare with the frequency dependence of the capacitance?

**Solution.** From τ = τ₀exp(2κx) follows dx = du/(2κu). Define

S = q²N/(2κ),  a = ωτ₀,  U = ωτ_max,

where τ_max belongs to the deepest trap. Then

C = S∫ₐᵁ (arctan u)/u² du,

G/ω = S∫ₐᵁ ln(1 + u²)/(2u²) du.

Integrate the loss by parts, with 1/u² as the derivative of −1/u. The derivative of ½ln(1 + u²) is u/(1 + u²), so

∫ ln(1 + u²)/(2u²) du = −ln(1 + u²)/(2u) + ∫du/(1 + u²) = arctan u − ln(1 + u²)/(2u).

Call the last expression P(u). It tends to 0 for u → 0 and to π/2 for u → ∞. Hence, in the window a ≪ 1 ≪ U,

G/ω = (π/2)S.

For the capacitance, the same step gives

∫(arctan u)/u² du = −(arctan u)/u + ∫du/[u(1 + u²)].

The last integrand is 1/u − u/(1 + u²), whose integral is ln[u/√(1 + u²)]. Both terms vanish for u → ∞, which leaves minus the value at the lower limit:

C/S = (arctan a)/a + ln[√(1 + a²)/a] → 1 + ln(1/a).

Therefore

C = S[1 + ln(1/(ωτ₀))],  dC/d ln ω = −S,

and

(G/ω) / |dC/d ln ω| = π/2.

The loss is flat while the capacitance falls linearly in ln ω. The ratio π/2 compares the loss with the slope of C. The ratio of the loss to C itself changes with frequency.

The reason for the two laws is geometric. Lowering ω by a factor e moves the depth at which ωτ = 1 inwards by 1/(2κ). A further layer of traps, worth q²N/(2κ) = S, then follows the signal, and C rises by S. The loss comes from traps near that depth. Their number does not change when the depth moves, because N is uniform.

The plateau gives the density:

N = 4κ(G/ω)/(πq²).

Neither τ₀ nor the temperature enters this expression when κ is fixed.

### (d) Edges of the window

Find the leading corrections to the plateau, and the behaviour far outside the window.

**Solution.** Before any limit is taken, G/(ωS) = P(U) − P(a). For small a, arctan a ≈ a and ln(1 + a²)/(2a) ≈ a/2, so P(a) ≈ a/2. For large U, arctan U ≈ π/2 − 1/U and ln(1 + U²)/(2U) ≈ (ln U)/U. Thus

G/(ωS) ≈ π/2 − a/2 − (1 + ln U)/U.

The first correction is due to the absence of traps faster than τ₀, the second to the absence of traps slower than τ_max.

At frequencies so low that U ≪ 1, all traps follow. Then C = S ln(U/a) = q²N x_max, with x_max the greatest trap depth, and G/ω ≈ SU/2 when a ≪ U, proportional to ω. At frequencies so high that a ≫ 1, with U much larger still, C ≈ πS/(2a) and G/ω ≈ S(1 + ln a)/a.

### (e) The origin of π/2

Does the factor depend on the particular kernel F?

**Solution.** Let the deepest traps be slow enough to replace U by infinity. With z = jωτ, the branch is

C* = S I(b),  I(b) = ∫ F(z)dz/z from b to ∞,  b = jωτ₀.

Consider I first for real positive b. Differentiation with respect to the lower limit gives dI/db = −F(b)/b, so

d(I + ln b)/db = [1 − F(b)]/b.

If F is regular at zero with F(0) = 1, the right side stays finite there. The sum I + ln b then tends to a constant K as b → 0. A kernel that is real for real positive z makes K real. If F is also analytic in the right half-plane and falls off at infinity, the path may be turned to the imaginary axis without crossing a singularity. Hence, for small b,

C* = S[K − ln(jωτ₀)] = S[K − ln(ωτ₀) − jπ/2].

The π/2 is the argument of j. It accompanies the logarithm because C* depends on ω through the product jω.

For the kernel of part (b), K = 1. For the Debye kernel 1/(1 + z), which describes a single relaxation time at each depth,

I = ∫ dz/[z(1 + z)] = ln[(1 + b)/b] → −ln b,

so K = 0. The plateau and the slope are unchanged; C shifts by the constant S. Numerical depth integration from 1 kHz to 1 MHz, with the parameters of part (f), confirmed the plateau and the slope for both kernels to within relative corrections of order ωτ₀.

It follows that a measured ratio of π/2 does not identify the kernel. Nor does the ratio at one frequency prove that the traps are uniform. Together with a flat loss over a wide range of frequency, it is what a response spread evenly over ln τ gives, and border traps are one way to obtain that.

### (f) Numbers for the branch

Take n-type Si with SiO₂ at 300 K and flat band, with these rough typical values: doping 10¹⁷ cm⁻³, σ = 10⁻¹⁵ cm², v = 10⁷ cm/s, barrier E_b = 3.1 eV, tunnelling mass m = 0.42 electron masses. Let t = 5 nm and N = 10¹⁸ cm⁻³ eV⁻¹. Find the branch response from 1 kHz to 1 MHz.

**Solution.** At flat band n_s equals the doping, so

τ₀ = 1/(10¹⁷ × 10⁻¹⁵ × 10⁷) s = 10⁻⁹ s.

For a rectangular barrier κ = √(2mE_b)/ħ = 5.846 nm⁻¹. With N given per eV, one factor q converts the energy unit, and q²N becomes

1.602×10⁻¹⁹ × 10¹⁸ × 10⁻⁷ F/cm² per nm = 16.02 nF/cm² per nm.

Therefore

S = 16.02/(2 × 5.846) = 1.370 nF/cm²,

(π/2)S = 2.153 nF/cm²,  S ln 10 = 3.155 nF/cm² per decade.

At 100 kHz, ωτ₀ = 6.283×10⁻⁴ and ln(1/(ωτ₀)) = 7.372, so C = 1.370 × 8.372 = 11.47 nF/cm². The depth at which ωτ = 1 is 7.372/11.69 = 0.63 nm. Integration over depth gives:

f (Hz) | depth (nm) | C (nF/cm²) | G/ω (nF/cm²)
10³ | 1.02 | 17.78 | 2.153
10⁴ | 0.83 | 14.63 | 2.153
10⁵ | 0.63 | 11.47 | 2.152
10⁶ | 0.43 | 8.32 | 2.148

The capacitance more than halves while the loss falls by 0.2 %. That small fall is the edge term a/2: at 1 MHz it is 0.0031, against π/2.

If the traps ended at 1.5 nm, then at 10 kHz a = 6.28×10⁻⁵ and U = a exp(17.54) ≈ 2600. Part (d) gives 1.5708 − 0.00003 − 0.0034 = 1.5674, and depth integration also gives 1.5674. A limited depth therefore does little harm while U is very large. At U = 10 the expression P(U) of part (c) is already 21 % below π/2.

## Second half: the terminals

The following is taken over. C* = C − jG/ω is the complex capacitance per area. Traps of uniform density N have capture times τ = τ₀exp(2κx) at depth x, and a layer dx contributes q²N F(jωτ)dx with F(z) = ln(1 + z)/z. It is driven by the potential of its own plane relative to the semiconductor bulk. Under a common potential, and with S = q²N/(2κ), the traps give a loss G/ω = (π/2)S and a slope dC/d ln ω = −S. In the example t = 5 nm, κ = 5.846 nm⁻¹, q²N = 16.02 nF/cm² per nm, S = 1.370 nF/cm² and τ₀ = 10⁻⁹ s.

In a capacitor the potential varies through the oxide, so the traps do not share one φ. The remaining parts examine what a measurement between gate and bulk sees.

### (g) The distributed network

Let C*(x) be the complex capacitance between the oxide plane at x and the bulk, and C_s the capacitance of the semiconductor. Interface traps are left out. Derive the equation for C*(x), and solve it to first order in N.

**Solution.** Adding a slice dx does two things. Its traps connect the plane to the bulk in parallel, which adds q²N F dx. Its dielectric, of capacitance ε/dx with ε the oxide permittivity, comes in series. This raises 1/C* by dx/ε, and so changes C* by −C*²dx/ε. Together,

dC*/dx = −C*²/ε + q²N F(jωτ),  C*(0) = C_s.

Without traps the reciprocal capacitance grows linearly:

1/C₀ = 1/C_s + x/ε = (x + d)/ε,  d = ε/C_s.

The length d is the oxide thickness equivalent to the semiconductor. Now put C* = C₀ + c, where c is the trap part. Since C₀ solves the equation for N = 0,

dc/dx = −2C₀c/ε − c²/ε + q²N F.

For sparse traps the term c²/ε is dropped. With C₀/ε = 1/(x + d), multiplication by (x + d)² makes the left side a complete derivative:

d[(x + d)²c]/dx = (x + d)² q²N F.

At x = 0 there is no trap contribution, so c(0) = 0. Integration up to the gate gives

c(t) = q²N ∫₀ᵗ w F dx,  w(x) = [(x + d)/(t + d)]².

One factor (x + d)/(t + d) is the fraction of the applied voltage that drives the trap. The other is the fraction of the trapped charge that is balanced by charge on the gate. Deeper traps count more on both grounds.

Dropping c² requires the trap capacitance down to the probed depth, about q²N x, to be small against C₀ = ε/(x + d):

q²N x(x + d)/ε ≪ 1.

This is the meaning of "sparse". The sign of the leading error follows from the dropped term. Write c = c₁ − jc₂ with c₁ and c₂ positive. Then −c²/ε has the imaginary part +2c₁c₂/ε, which lowers the loss.

### (h) Loss and slope with the weight

Find the terminal G/ω and −dC/d ln ω to first order in N. Do flatness and the ratio π/2 survive?

Under a common potential the traps give a flat loss (π/2)S and a capacitance slope −S, and at the terminals their response to first order in N is weighted by w(x). It remains to find the terminal loss and slope with this weight, to evaluate them for the example, and to estimate the effects left out.

Numbers in the example were calculated in double precision.
